# Depolarisation from a slow linewidth variation: silicon nitride spacers

## Problem

I illuminate an array of silicon nitride spacers from air with collimated, monochromatic light. The vacuum wavelength is $\lambda$ = 300 nm, the angle of incidence is $\theta$ = 65°, and the plane of incidence is perpendicular to the lines. The spacer width $w$ varies slowly across the spot, with standard deviation $\sigma$ = 1 nm about its mean $w_0$.

I model the target as equally spaced rectangular lines, separated by air, on a semi-infinite absorbing substrate. Lines and substrate are isotropic and non-magnetic. The parameters below are assumed, so the numerical results belong to this model.

| Assumed parameter | Value |
|---|---|
| Pitch $\Lambda$ | 40 nm |
| Mean width $w_0$ | 12 nm |
| Height $h$ | 50 nm |
| Relative permittivity of the nitride lines, $\varepsilon_n$ | 5 |
| Relative permittivity of the substrate, $\varepsilon_2$ | 9 + 40 $i$ |

I work with three premises.

1. The spot consists of patches, each many periods wide and each with a single width $w$. A patch reflects like an infinite grating of that width, and the patches agree in every other parameter.
2. The patches add incoherently: the detector receives the sum of their Stokes vectors. The mean $w_0$ and the variance $\sigma^2$ refer to the distribution of widths weighted by incident power.
3. For the reflection coefficients I replace the grating by a homogeneous anisotropic film, obtained by taking the fields as uniform within each line and within each gap.

The tasks are these.

**(a)** Derive the depolarisation $D = 1-(N^2+C^2+S^2)$ to leading order in $\sigma$, where $N$, $C$ and $S$ are the normalised Mueller elements of the whole spot.

**(b)** Find the ellipsometric angles $\psi$ and $\Delta$ at $w_0$, and their slopes with respect to $w$.

**(c)** Evaluate $D$, and compare it with the full average over a uniform distribution of widths.

**(d)** A second site with the same mean geometry gives the made-up reading $D$ = 0.012 ± 0.001. Find its width spread, and find the spread at which $D$ equals the stated uncertainty.

## Conventions

The $x$ axis runs across the lines, $y$ along them and $z$ into the substrate. Fields vary in time as $e^{-i\omega t}$, so absorption means $\mathrm{Im}\,\varepsilon>0$. The wave amplitudes in air are $E_s=E_y$ and $E_p=Z_0H_y$, with $Z_0$ the impedance of vacuum. The reflection coefficients $r_s$ and $r_p$ are the ratios of reflected to incident amplitude at the top of the spacers.

Within a patch neither the structure nor the incident wave depends on $y$. Maxwell's equations therefore split into one set for $(E_y,H_x,H_z)$ and one for $(H_y,E_x,E_z)$, and the target does not cross-polarise. I define

$$\rho=\frac{r_p}{r_s}=\tan\psi\;e^{i\Delta},\qquad R=\tfrac12\left(|r_p|^2+|r_s|^2\right), \tag{1}$$

with $0\le\psi\le\pi/2$ and $-\pi<\Delta\le\pi$. Both angles are in radians, and a prime means $d/dw$ at $w_0$. My Stokes parameters are

$$I=|E_p|^2+|E_s|^2,\quad Q=|E_p|^2-|E_s|^2,\quad U=2\,\mathrm{Re}(E_pE_s^*),\quad V=-2\,\mathrm{Im}(E_pE_s^*).$$

## Solution

### (a) The leading-order law

**One patch.** Reflection multiplies $|E_p|^2$ by $|r_p|^2$, $|E_s|^2$ by $|r_s|^2$, and $E_pE_s^*$ by $r_pr_s^*$. From (1),

$$|r_p|^2=R(1-\cos2\psi),\qquad |r_s|^2=R(1+\cos2\psi),\qquad r_pr_s^*=R\sin2\psi\;e^{i\Delta}.$$

Inserting these into the Stokes parameters gives the Mueller matrix of the patch,

$$M(w)=R\begin{pmatrix}1&-m_1&0&0\\-m_1&1&0&0\\0&0&m_2&m_3\\0&0&-m_3&m_2\end{pmatrix},$$

$$\mathbf m=(\cos2\psi,\ \sin2\psi\cos\Delta,\ \sin2\psi\sin\Delta). \tag{2}$$

The vector $\mathbf m$ has unit length, so a single patch has $D=0$.

**The whole spot.** I write $\langle\cdot\rangle$ for the average over the width distribution. By premise 2 the Mueller matrix of the spot is $\langle M\rangle$, which has the same block form as $M$. Dividing by its first element $\langle R\rangle$ gives

$$(N,C,S)=\overline{\mathbf m}=\frac{\langle R\,\mathbf m\rangle}{\langle R\rangle}. \tag{3}$$

The bar denotes an average in which each patch is weighted by its reflectance. Since $|\mathbf m|^2=1$ on every patch,

$$\overline{|\mathbf m-\overline{\mathbf m}|^2}=\overline{|\mathbf m|^2}-|\overline{\mathbf m}|^2=1-(N^2+C^2+S^2)=D. \tag{4}$$

Thus $D$ is the variance of $\mathbf m$ over the spot. It is non-negative, and it vanishes precisely when all reflecting patches share the same $\mathbf m$. An incident Stokes vector $(1,0,1,0)$ is reflected as $\langle R\rangle(1,-N,C,-S)$, so its degree of polarisation after reflection is $P=\sqrt{1-D}$.

**Expansion.** I put $w=w_0+\delta$ and $\delta=\sigma t$, where $t$ has a fixed, bounded distribution with mean 0 and variance 1. I take $r_p$ and $r_s$ to be smooth in $w$ and non-zero at $w_0$. With $R(w)=R(w_0)+R'\delta+O(\delta^2)$, the weighted moments are

$$\overline{\delta}=\sigma^2\frac{R'}{R(w_0)}+O(\sigma^3),\qquad \overline{\delta^2}=\sigma^2+O(\sigma^3).$$

The weighted variance of the width is then $\overline{\delta^2}-\overline{\delta}^{\,2}=\sigma^2+O(\sigma^3)$, and the slope of the reflectance drops out at leading order. Expanding $\mathbf m$ in the same way gives

$$\mathbf m-\overline{\mathbf m}=\mathbf m'\,(\delta-\overline\delta)+O(\sigma^2),$$

so that (4) becomes $D=\sigma^2|\mathbf m'|^2+O(\sigma^3)$.

To find $|\mathbf m'|$ I differentiate (2):

$$\mathbf m'=2\psi'\,(-\sin2\psi,\ \cos2\psi\cos\Delta,\ \cos2\psi\sin\Delta)+\Delta'\sin2\psi\,(0,\ -\sin\Delta,\ \cos\Delta).$$

The two vectors in brackets are orthogonal and of unit length, so their coefficients add in quadrature. The result is

$$\boxed{\,1-(N^2+C^2+S^2)=\sigma^2\left[4\left(\frac{d\psi}{dw}\right)^2+\sin^2 2\psi\left(\frac{d\Delta}{dw}\right)^2\right]+O(\sigma^3)\,} \tag{5}$$

I call the square bracket $G$. It has the unit of an inverse length squared, which makes $\sigma^2G$ a pure number. The leading term depends on the width distribution through its mean and variance, and not through its shape.

If the distribution is symmetric, replacing $\sigma$ by $-\sigma$ is the same as replacing $t$ by $-t$ and leaves $D$ unchanged. The cubic term then vanishes and the remainder is $O(\sigma^4)$. Premise 3 has not entered, so (5) holds for any non-cross-polarising target that meets premises 1 and 2 and the conditions of the expansion.

### (b) Angles and slopes of the spacer array

**The equivalent film.** The ratio $\lambda/\Lambda$ = 7.50 exceeds $1+\sin\theta$ = 1.91, so every non-zero diffraction order in air is evanescent. The lines fill a fraction $f=w/\Lambda$ of the layer, with $f$ = 0.300 at the mean width.

An electric field parallel to the sidewalls is continuous across them, so averaging the displacement field gives the arithmetic mean of the permittivities. For a field normal to the sidewalls the displacement is continuous, and averaging the electric field gives the harmonic mean:

$$\varepsilon_\parallel=1+f(\varepsilon_n-1),\qquad \frac1{\varepsilon_\perp}=1-f+\frac f{\varepsilon_n}. \tag{6}$$

Here $\varepsilon_\parallel$ applies along $y$ and $z$, and $\varepsilon_\perp$ along $x$. At $w_0$ I find $\varepsilon_\parallel$ = 2.200 and $\varepsilon_\perp$ = 1.316.

**Reflection coefficients.** All fields vary along $x$ as $e^{ik_0\xi x}$, with $k_0=2\pi/\lambda$ and $\xi=\sin\theta$. I choose the tangential pair $(u,v)=(E_y,-Z_0H_x)$ for s light and $(u,v)=(Z_0H_y,E_x)$ for p light. After the $z$ components are eliminated, Maxwell's equations read

$$\frac{du}{dz}=ik_0Av,\qquad \frac{dv}{dz}=ik_0Bu.$$

For s light $A=1$ and $B=\varepsilon_\parallel-\xi^2$. For p light $A=\varepsilon_\perp$ and $B=1-\xi^2/\varepsilon_\parallel$. The solutions are waves $e^{\pm ik_0qz}$ with $q=\sqrt{AB}$ and $v/u=\pm Y$, where $Y=q/A$. In the film this gives

$$q_s=Y_{1s}=\sqrt{\varepsilon_\parallel-\xi^2},\qquad q_p=\sqrt{\varepsilon_\perp\left(1-\frac{\xi^2}{\varepsilon_\parallel}\right)},\qquad Y_{1p}=\frac{q_p}{\varepsilon_\perp}.$$

In air $Y_0=\cos\theta$ for both polarisations. In the substrate $Y_{2s}=\sqrt{\varepsilon_2-\xi^2}$ and $Y_{2p}=Y_{2s}/\varepsilon_2$, where I take the root with positive imaginary part so that the transmitted wave decays.

Continuity of $u$ and $v$ at the substrate fixes the ratio of the upward to the downward wave there as $b=(Y_1-Y_2)/(Y_1+Y_2)$. At the top of the film this ratio is $g=b\,e^{2ik_0hq}$. Continuity at the top requires $Y_0(1-r)/(1+r)=Y_1(1-g)/(1+g)$, and solving for $r$ gives, for either polarisation,

$$r=\frac{a+g}{1+ag},\qquad a=\frac{Y_0-Y_1}{Y_0+Y_1}. \tag{7}$$

The data give $k_0h$ = 1.047, $\xi^2$ = 0.8214 and $Y_0$ = 0.4226.

**Derivatives.** The width enters through (6), whose slopes are

$$\varepsilon_\parallel'=\frac{\varepsilon_n-1}{\Lambda},\qquad \varepsilon_\perp'=\frac{\varepsilon_\perp^2}{\Lambda}\left(1-\frac1{\varepsilon_n}\right).$$

Their values are $\varepsilon_\parallel'$ = 0.100 nm⁻¹ and $\varepsilon_\perp'$ = 0.0346 nm⁻¹. They pass into the film quantities as

$$q_s'=Y_{1s}'=\frac{\varepsilon_\parallel'}{2q_s},\qquad q_p'=\frac1{2q_p}\left[\varepsilon_\perp'\left(1-\frac{\xi^2}{\varepsilon_\parallel}\right)+\frac{\varepsilon_\perp\xi^2\varepsilon_\parallel'}{\varepsilon_\parallel^2}\right],\qquad Y_{1p}'=\frac{q_p'}{\varepsilon_\perp}-\frac{q_p\varepsilon_\perp'}{\varepsilon_\perp^2}.$$

The ingredients of (7) then change at the rates

$$a'=-\frac{2Y_0Y_1'}{(Y_0+Y_1)^2},\qquad b'=\frac{2Y_2Y_1'}{(Y_1+Y_2)^2},\qquad g'=\left(b'+2ik_0h\,q'b\right)e^{2ik_0hq},$$

and the logarithmic derivative of (7) is

$$\frac{r'}{r}=\frac{(1-g^2)\,a'+(1-a^2)\,g'}{(a+g)(1+ag)}. \tag{8}$$

The table lists the values at $w_0$, with complex numbers written as (real part, imaginary part).

| Quantity | s light | p light |
|---|---|---|
| $q$ | 1.1741 | 0.9080 |
| $Y_1$ | 1.1741 | 0.6901 |
| $Y_2$ | (4.9501, 4.0404) | (0.1226, -0.0962) |
| $a$ | -0.4707 | -0.2404 |
| $b$ | (-0.7328, -0.1763) | (0.6748, 0.1981) |
| $g$ | (0.6799, -0.3254) | (-0.4067, 0.5737) |
| $r$ | (0.1902, -0.5214) | (-0.6449, 0.4416) |
| $q'$ in nm⁻¹ | 0.0426 | 0.0242 |
| $Y_1'$ in nm⁻¹ | 0.0426 | 2.65 × 10⁻⁴ |
| $r'/r$ in nm⁻¹ | (-0.0979, 0.1543) | (0.0038, 0.0351) |

From (1) I obtain **$\psi$ = 0.9533 rad** and **$\Delta$ = −2.521 rad**, with $\sin2\psi$ = 0.9441.

For the slopes I differentiate $\ln\rho=\ln\tan\psi+i\Delta$:

$$L\equiv\frac{r_p'}{r_p}-\frac{r_s'}{r_s}=\frac{2\psi'}{\sin2\psi}+i\Delta'.$$

Separating real and imaginary parts gives

$$\psi'=\tfrac12\sin2\psi\;\mathrm{Re}\,L,\qquad \Delta'=\mathrm{Im}\,L. \tag{9}$$

With $L$ = (0.1017, -0.1192) nm⁻¹, the slopes are **$\psi'$ = 0.0480 rad/nm** and **$\Delta'$ = −0.119 rad/nm**.

### (c) The depolarisation

The two terms of $G$ are

- $4\psi'^2$ = 0.00923 nm⁻², from the change of the amplitude ratio;
- $\sin^2 2\psi\;\Delta'^2$ = 0.0127 nm⁻², from the change of the relative phase.

Their sum is $G$ = 0.0219 nm⁻². The phase term is the larger one and supplies 58 % of the total. Equation (5) now gives

**$D$ = (1 nm)² × 0.0219 nm⁻² = 0.0219.**

Light incident with the Stokes vector $(1,0,1,0)$ therefore returns with a degree of polarisation $P$ = 0.9890.

**Comparison with the full average.** Written in terms of the reflection coefficients, (3) is

$$N=\frac{\langle|r_s|^2\rangle-\langle|r_p|^2\rangle}{\langle|r_s|^2\rangle+\langle|r_p|^2\rangle},\qquad C+iS=\frac{2\langle r_pr_s^*\rangle}{\langle|r_s|^2\rangle+\langle|r_p|^2\rangle}.$$

Without any expansion in $\sigma$, the depolarisation is then

$$D_{\rm full}=\frac{4\left(\langle|r_p|^2\rangle\langle|r_s|^2\rangle-|\langle r_pr_s^*\rangle|^2\right)}{\left(\langle|r_p|^2\rangle+\langle|r_s|^2\rangle\right)^2}. \tag{10}$$

I take $w$ uniformly distributed between $w_0-\sqrt3\,\sigma$ and $w_0+\sqrt3\,\sigma$, which has variance $\sigma^2$. For the given spread these limits are 10.27 nm and 13.73 nm. Integrating numerically with $r_p(w)$ and $r_s(w)$ from (7), I find the following elements.

| | $N$ | $C$ | $S$ | $N^2+C^2+S^2$ |
|---|---|---|---|---|
| Single width $w_0$ | -0.3296 | -0.7681 | -0.5490 | 1 |
| Whole spot | -0.3277 | -0.7602 | -0.5414 | 0.9783 |

The full average is $D_{\rm full}$ = 0.0217, which the leading term exceeds by 1.1 %. To check the order of the remainder I repeat the integration for other spreads, all of which keep $0<w<\Lambda$.

| $\sigma$ in nm | $\sigma^2G$ | $D_{\rm full}$ | $[1-D_{\rm full}/(\sigma^2G)]/\sigma^2$ in nm⁻² |
|---|---|---|---|
| 0.25 | 0.001369 | 0.001368 | 0.0108 |
| 0.50 | 0.005475 | 0.005460 | 0.0108 |
| 1.00 | 0.02190 | 0.02166 | 0.0109 |
| 2.00 | 0.08759 | 0.08373 | 0.0110 |

A remainder of order $\sigma^4$ makes the last column tend to a constant as $\sigma\to0$. Its first two entries agree to within a tenth of their value, as this symmetric distribution leads me to expect.

### (d) The spread from a reading

The second site has the same mean geometry and hence the same $G$. Under premises 1 and 2 its whole depolarisation comes from the width variation. I invert the leading term of (5) and propagate the uncertainty $u_D$ of the reading to first order, holding $G$ fixed:

$$\sigma=\sqrt{\frac DG},\qquad u_\sigma=\frac{u_D}{2G\sigma}. \tag{11}$$

With $D$ = 0.012, $u_D$ = 0.001 and $G$ = 0.0219 nm⁻², the spread is

**$\sigma$ = 0.74 nm ± 0.03 nm.**

Putting this spread back into (10) with a uniform distribution gives $D_{\rm full}$ = 0.0119, which differs from the reading by less than $u_D$.

The leading-order depolarisation equals the uncertainty of the reading at $\sigma_{\min}=\sqrt{u_D/G}$, which for this model is **$\sigma_{\min}$ = 0.21 nm**. Because $D$ is quadratic in the spread, halving $\sigma_{\min}$ at fixed $G$ requires an uncertainty four times smaller.